# Appendix: The Bose function near unit fugacity

## Definitions

For real order $s$ and fugacity $z=e^{-a}$ with $a>0$, the Bose function is

$$
G_s(a)\equiv g_s(e^{-a})=\sum_{n=1}^{\infty}\frac{e^{-na}}{n^s}=\frac{1}{\Gamma(s)}\int_0^\infty\frac{x^{s-1}\,dx}{e^{x+a}-1},\tag{1}
$$

where the integral form requires $s>0$. The series gives

$$
G_s'(a)=-G_{s-1}(a),\qquad G_s(0)=\zeta(s)\quad\text{for } s>1.\tag{2}
$$

Here $\zeta$ is the analytically continued Riemann zeta function. Below, $\gamma$ is Euler's constant and $H_\ell=1+\frac12+\dots+\frac1\ell$, with $H_0=0$.

## A single bosonic mode

Take one mode of energy $\epsilon$, occupied by noninteracting bosons at temperature $T$ and chemical potential $\mu<\epsilon$, and put $a=(\epsilon-\mu)/k_BT$. The grand partition function is the geometric series $\Xi=1/(1-e^{-a})$. The mean occupation and $\ln\Xi$ are therefore Bose functions in closed form:

$$
\bar n=\frac{1}{e^a-1}=G_0(a),\qquad \ln\Xi=-\ln(1-e^{-a})=G_1(a).\tag{3}
$$

Since $\bar n=\frac12\coth(a/2)-\frac12$, the partial-fraction expansion of the hyperbolic cotangent gives

$$
G_0(a)=\frac1a-\frac12+\sum_{n=1}^\infty\frac{2a}{a^2+4\pi^2n^2}.
$$

The poles nearest to the one at the origin lie at $a=\pm2\pi i$. For $0<a<2\pi$ each fraction expands in a geometric series, and the sum over $n$ yields

$$
G_0(a)=\frac1a-\frac12+2\sum_{j=1}^\infty(-1)^{j-1}\frac{\zeta(2j)}{(2\pi)^{2j}}\,a^{2j-1},\tag{4}
$$

with radius of convergence $2\pi$. The values of $\zeta$ at the nonpositive integers are $\zeta(0)=-\frac12$ and, for $j\ge1$,

$$
\zeta(-2j)=0,\qquad \zeta(1-2j)=\frac{2(-1)^j(2j-1)!\,\zeta(2j)}{(2\pi)^{2j}}.
$$

They turn Eq. (4) into

$$
G_0(a)=\frac1a+\sum_{k=0}^\infty\zeta(-k)\frac{(-a)^k}{k!}=\frac1a-\frac12+\frac a{12}-\frac{a^3}{720}+\dots\tag{5}
$$

By Eq. (2), $G_1$ is an antiderivative of $-G_0$. The constant of integration vanishes because $G_1+\ln a=-\ln[(1-e^{-a})/a]$ tends to zero as $a\to0$. Hence

$$
G_1(a)=-\ln a+\sum_{k=1}^\infty\zeta(1-k)\frac{(-a)^k}{k!}=-\ln a+\frac a2-\frac{a^2}{24}+\frac{a^4}{2880}-\dots\tag{6}
$$

At $a$ = 1, the closed forms (3) give $\bar n$ = 0.581977 and $\ln\Xi$ = 0.458675. The four terms written out in Eqs. (5) and (6) give 0.581944 and 0.458681, respectively.

## From one mode to every positive integer order

For integer $\ell\ge1$, Eq. (2) gives $G_{\ell+1}(a)=\zeta(\ell+1)-\int_0^aG_\ell(x)\,dx$. Define

$$
L_\ell(a)=\frac{(-a)^{\ell-1}}{(\ell-1)!}\,\bigl(H_{\ell-1}-\ln a\bigr).
$$

Then $L_1=-\ln a$. The identity $H_\ell-1/\ell=H_{\ell-1}$ gives $L_{\ell+1}'=-L_\ell$, and $L_{\ell+1}\to0$ as $a\to0$. Each integration thus carries $L_\ell$ into $L_{\ell+1}$, raises each power of $a$ by one, and supplies the new constant term $\zeta(\ell+1)$. Induction from Eq. (6) proves

$$
G_\ell(a)=\frac{(-a)^{\ell-1}}{(\ell-1)!}\bigl(H_{\ell-1}-\ln a\bigr)+\sum_{\substack{k\ge0\\k\ne\ell-1}}\zeta(\ell-k)\frac{(-a)^k}{k!}\tag{7}
$$

for $0<a<2\pi$, since termwise integration preserves the radius of convergence. The next two orders are

$$
G_2(a)=\zeta(2)-a(1-\ln a)-\frac{a^2}{4}+\frac{a^3}{72}-\frac{a^5}{14400}+\dots
$$

and

$$
G_3(a)=\zeta(3)-\zeta(2)\,a+\frac{a^2}{2}\Bigl(\frac32-\ln a\Bigr)+\frac{a^3}{12}+\sum_{j=1}^\infty\frac{2(-1)^j\zeta(2j)\,a^{2j+2}}{(2\pi)^{2j}\,2j(2j+1)(2j+2)}.\tag{8}
$$

The last sum begins $-a^4/288+a^6/(5!\,6!)$. Let $Q_k$ be the truncation of Eq. (8) after the power $a^k$, with the logarithm counted in the $a^2$ term. For $0<a<2\pi$ the terms of the sum alternate in sign and decrease in magnitude, so the Leibniz criterion gives

$$
0<G_3-Q_4<\frac{a^6}{5!\,6!}.\tag{9}
$$

The table compares the truncations with $G_3$ summed from Eq. (1).

| $a$ | $G_3$ | $Q_1$ | $Q_2$ | $Q_4$ | $G_3-Q_4$ | $a^6/(5!\,6!)$ |
|---|---|---|---|---|---|---|
| 0.25 | 0.882309 | 0.7908 | 0.8810 | 0.882309 | 2.824 × 10⁻⁹ | 2.826 × 10⁻⁹ |
| 1 | 0.386995 | -0.4429 | 0.3071 | 0.386984 | 1.148 × 10⁻⁵ | 1.157 × 10⁻⁵ |
| 2 | 0.137722 | -2.0878 | -0.4741 | 0.137006 | 7.167 × 10⁻⁴ | 7.407 × 10⁻⁴ |

## Comparison with the general expansion

Termwise integration of the series (1) gives the Mellin transform

$$
\int_0^\infty a^{t-1}G_s(a)\,da=\Gamma(t)\,\zeta(s+t),\qquad \operatorname{Re}t>\max(0,1-s).
$$

By the Mellin inversion theorem, with $\sigma>\max(0,1-s)$,

$$
G_s(a)=\frac{1}{2\pi i}\int_{\sigma-i\infty}^{\sigma+i\infty}\Gamma(t)\,\zeta(s+t)\,a^{-t}\,dt.
$$

Move the contour left to $\operatorname{Re}t=-K-\frac12$, with $K$ a large integer. The reflection formula of $\Gamma$ and the functional equation of $\zeta$ give

$$
\Gamma(t)\zeta(s+t)=(2\pi)^{s+t}\,\frac{\sin[\pi(s+t)/2]}{\sin\pi t}\,\frac{\Gamma(1-s-t)}{\Gamma(1-t)}\,\zeta(1-s-t).
$$

On the shifted line the ratio of sines is bounded by a constant times $e^{-\pi|\operatorname{Im}t|/2}$, the ratio of gamma functions by a power of $|t|$, and the last factor by a constant. The remaining integral is therefore bounded by a power of $K$ times $(a/2\pi)^K$. For $0<a<2\pi$ it vanishes as $K\to\infty$, and $G_s$ equals the sum of the residues.

If $s$ is not a positive integer, all poles are simple. The pole of $\zeta$ at $t=1-s$ contributes $\Gamma(1-s)a^{s-1}$. The poles of $\Gamma$ at $t=-k$ have residues $(-1)^k/k!$. The result is the Robinson expansion,

$$
\boxed{\,g_s(e^{-a})=\Gamma(1-s)\,a^{s-1}+\sum_{k=0}^\infty\zeta(s-k)\frac{(-a)^k}{k!},\qquad 0<a<2\pi.\,}\tag{10}
$$

At $s=0$ it coincides term by term with the one-mode occupation (5). At $s=\frac32$, with $\Gamma(-\frac12)=-2\sqrt\pi$, it gives

$$
G_{3/2}(a)=\zeta(\tfrac32)-2\sqrt{\pi a}-\zeta(\tfrac12)\,a+O(a^2),\tag{11}
$$

where $\zeta(\frac32)$ = 2.612 and $\zeta(\frac12)$ = −1.460.

If $s=\ell$ is a positive integer, the pole of $\zeta$ merges with the pole of $\Gamma$ at $k=\ell-1$. With $t=1-\ell+\delta$, the three factors of the integrand are

$$
\Gamma(t)=\frac{(-1)^{\ell-1}}{(\ell-1)!}\Bigl[\frac1\delta+H_{\ell-1}-\gamma+O(\delta)\Bigr],\qquad \zeta(1+\delta)=\frac1\delta+\gamma+O(\delta),
$$

$$
a^{-t}=a^{\ell-1}\bigl[1-\delta\ln a+O(\delta^2)\bigr].
$$

Euler's constant cancels from the coefficient of $1/\delta$ in their product, and the residue is $L_\ell(a)$. The contour integral thus reproduces Eq. (7): the contribution of the double pole equals the repeated integral, signs included, of the $1/a$ term in the occupation of one mode.

## A harmonically trapped sodium gas

Model the gas as noninteracting bosons of mass $M$ = 22.99 amu in one internal state, with the semiclassical energy $E=p^2/2M+M\omega^2r^2/2$. Each phase-space cell of volume $(2\pi\hbar)^3$ has the one-mode occupation $G_0(a+E/k_BT)$, where now $a=-\mu/k_BT>0$. Gaussian integration of the series (1), first over momentum and then over position, gives the density and the atom number:

$$
\rho(r)=\frac{1}{\lambda^3}\,G_{3/2}\Bigl(a+\frac{M\omega^2r^2}{2k_BT}\Bigr),\qquad N=\theta^3\,G_3(a),\tag{12}
$$

with $\lambda=(2\pi\hbar^2/Mk_BT)^{1/2}$ and $\theta=k_BT/\hbar\omega$. Because $G_3$ decreases monotonically from $\zeta(3)$ to zero, a given $N$ fixes a unique $a>0$ for each temperature above

$$
T_c=\frac{\hbar\omega}{k_B}\Bigl[\frac{N}{\zeta(3)}\Bigr]^{1/3}.
$$

Assume a trap frequency $\omega/2\pi$ = 100 Hz and an atom number $N$ = 1.0 × 10⁶. The model then has $T_c$ = 451 nK. At $T$ = 500 nK, Eq. (12) requires $G_3(a)$ = 0.88432. Solving this condition with the successive truncations gives:

| Function used for $G_3$ | $a$ |
|---|---|
| $Q_1$, linear | 0.19316 |
| $Q_2$, with the logarithm | 0.24686 |
| $Q_4$ | 0.24806 |
| Series (1) | 0.24806 |

The linear truncation underestimates $a$ by 22 %, and the double-pole term $L_3$ reduces the deficit to 0.48 %. The chemical potential is $\mu/k_B$ = −124 nK.

At the trap centre the series (1) gives $\rho(0)\lambda^3$ = 1.203, and the three terms of Eq. (11) give 1.209. With $\lambda$ = 515 nm, the central density of the model is 8.81 × 10¹² cm$^{-3}$.

At fixed $T$ and $\omega$, Eqs. (2), (3) and (12) give

$$
\frac{\partial N}{\partial\mu}=\frac{\theta^3\,G_2(a)}{k_BT},\qquad \frac{\partial^2N}{\partial\mu^2}=-\frac{\theta^3\ln(1-e^{-a})}{(k_BT)^2},\qquad \frac{\partial\rho(0)}{\partial\mu}=\frac{G_{1/2}(a)}{\lambda^3k_BT}.
$$

As $\mu\to0^-$, the first derivative of $N$ tends to the finite value $\theta^3\zeta(2)/k_BT$. The second is proportional to $\ln\Xi$ of a single mode and diverges as $-\ln a$. By Eq. (10) at $s=\frac12$, the response of the central density diverges as $\sqrt{\pi/a}\,/(\lambda^3k_BT)$.